# Multisubband dielectric screening of interface charge in a silicon inversion layer: test program

```python
"""
Result under test: static RPA screening of an interface charge by a
multisubband Si inversion layer,
    V = V_ext + F Pi V,
solved as (1 + d F d) y = d V_ext, V = V_ext - F d y, d = sqrt(-Pi).
With one polarizable subband this must become
    V00 = V00_ext / (1 + (qs/q) * form_factor(q)).

V    : electron potential energy, matrix element between subbands (eV nm^2)
F    : Coulomb energy between products of subband functions (eV nm^2)
Pi   : static polarization (1/(eV nm^2)), negative; spin and valleys included
q    : in-plane wave number (1/nm); z: depth in silicon (nm), oxide at z < 0
Energies are in eV, lengths in nm, areal densities in 1/nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, cho_factor, cho_solve
from scipy.optimize import brentq
from scipy.special import expit

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m0), eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                # e^2/eps0, eV nm
KB = sc.k / sc.e                               # eV/K

# Rough typical parameters of a (100) Si/SiO2 inversion layer
EPS_SI, EPS_OX = 11.7, 3.9
M_LONG, M_TRANS = 0.916, 0.19
N_INV, N_DEPL = 0.05, 0.01
TEMP = 300.0
DEPTH, STEP = 30.0, 0.05
Q0 = 0.5
GATE_OXIDE = 5.0
BARRIER, M_OX = 3.1, 0.5

# Each ladder: mass along z, groups (valley number, mass x, mass y), levels kept
LADDERS = [
    (M_LONG, [(2, M_TRANS, M_TRANS)], 8),
    (M_TRANS, [(2, M_LONG, M_TRANS), (2, M_TRANS, M_LONG)], 6),
]
nodes, weights = np.polynomial.legendre.leggauss(120)
GX, GW = 0.5 * (nodes + 1), 0.5 * weights


def density_of_states(groups):
    return sum(g * np.sqrt(mx * my) for g, mx, my in groups) / (2 * np.pi * KIN)


def solve_layer(temp, h=STEP):
    """Self-consistent Hartree subbands with a hard wall at z = 0."""
    kt = KB * temp
    z = h * np.arange(1, int(round(DEPTH / h)))
    overlap = np.minimum.outer(z, z)
    pot = COUL / EPS_SI * (N_DEPL + 0.5 * N_INV) * z
    for _ in range(600):
        levels = []
        for mz, groups, count in LADDERS:
            t = KIN / (mz * h * h)
            e, c = eigh_tridiagonal(2 * t + pot, -t * np.ones(len(z) - 1),
                                    select='i', select_range=(0, count - 1))
            psi = c.T / np.sqrt(h)
            psi *= np.sign(psi[:, :1])
            levels.append((e, psi))

        def populations(mu):
            return [density_of_states(lad[1]) * kt
                    * np.logaddexp(0, (mu - lev[0]) / kt)
                    for lad, lev in zip(LADDERS, levels)]

        low = min(lev[0][0] for lev in levels)
        mu = brentq(lambda m: sum(p.sum() for p in populations(m)) - N_INV,
                    low - 1.0, low + 1.0)
        pops = populations(mu)
        dens = sum(p @ lev[1]**2 for p, lev in zip(pops, levels))
        new = COUL / EPS_SI * (N_DEPL * z + h * overlap @ dens)
        change = np.max(np.abs(new - pot))
        if change < 1e-8:
            break
        pot = pot + 0.25 * (new - pot)
    assert change < 1e-8, "Hartree loop did not converge"
    return dict(z=z, h=h, kt=kt, mu=mu, levels=levels, pops=pops)


def half_response(own, other, eq, mu, kt):
    """Part of Pi/DOS that carries the occupation of the level 'own'."""
    a = other - own + eq
    ec = a * a / (4 * eq)
    top = max(mu - own, 0.0) + 40 * kt
    x = min(1.0, top / max(ec, 1e-300))
    wmax = x / (1 + np.sqrt(1 - x))
    w = wmax * GX
    occ = expit((mu - own - ec * w * (2 - w)) / kt)
    return -a / (2 * eq) * wmax * (GW @ occ)


def polarization(ei, ej, groups, q, angle, mu, kt):
    total = 0.0
    for g, mx, my in groups:
        eq = KIN * q * q * (np.cos(angle)**2 / mx + np.sin(angle)**2 / my)
        total += density_of_states([(g, mx, my)]) * (
            half_response(ei, ej, eq, mu, kt) + half_response(ej, ei, eq, mu, kt))
    return total


def green(z, q, eps_ins):
    r = (EPS_SI - eps_ins) / (EPS_SI + eps_ins)
    return COUL / (2 * EPS_SI * q) * (
        np.exp(-q * np.abs(z[:, None] - z)) + r * np.exp(-q * (z[:, None] + z)))


def screen(layer, q, angle=0.0, gate=None, counts=(8, 6)):
    """Build and invert the dielectric matrix; pair 0 is (0,0), pair 1 is (0,1)."""
    z, h = layer['z'], layer['h']
    rho, w = [], []
    for (mz, groups, _), (e, psi), count in zip(LADDERS, layer['levels'], counts):
        for i in range(count):
            for j in range(i, count):
                rho.append(psi[i] * psi[j])
                pi = polarization(e[i], e[j], groups, q, angle,
                                  layer['mu'], layer['kt'])
                w.append(-pi * (1 if i == j else 2))
    rho, w = np.array(rho), np.array(w)
    assert w.min() > -1e-8          # only quadrature noise may be negative
    w = np.maximum(w, 0.0)
    eps_ins = EPS_OX if gate is None else EPS_OX / np.tanh(q * gate)
    f = h * h * rho @ green(z, q, eps_ins) @ rho.T
    ext = -COUL / ((EPS_SI + eps_ins) * q) * h * rho @ np.exp(-q * z)
    d = np.sqrt(w)
    a = np.eye(len(w)) + d[:, None] * f * d
    y = cho_solve(cho_factor(a), d * ext)
    return dict(v=ext - f @ (d * y), ext=ext, f=f, w=w, rho=rho, a=a)


def scalar(s, w00=None):
    """One-subband screening with the double-integral form factor."""
    return s['ext'][0] / (1 + s['f'][0, 0] * (s['w'][0] if w00 is None else w00))


def poisson_grid(z, h, q, oxide, rho, w):
    """Finite-difference Poisson equation with nonlocal electron response."""
    n_ox, n_si = int(round(oxide / h)), len(z)
    eps = np.r_[np.full(n_ox, EPS_OX), np.full(n_si + 1, EPS_SI)]
    k = np.diag((eps[:-1] + eps[1:]) * (1 / h + q * q * h / 2))
    k += np.diag(-eps[1:-1] / h, 1) + np.diag(-eps[1:-1] / h, -1)
    k[n_ox:, n_ox:] += COUL * h * h * (rho.T * w) @ rho
    rhs = np.zeros(n_ox + n_si)
    rhs[n_ox - 1] = -COUL
    return h * rho @ np.linalg.solve(k, rhs)[n_ox:]


def supercell_response(e, v, q, group, mu, kt, amp=1e-4):
    """Density response from diagonalizing H + 2*amp*v*cos(q x)."""
    g, mx, my = group
    n = np.arange(-9, 10)
    nb, nk = len(n), 16
    ky = np.linspace(-5, 5, 251)
    hop = np.diag(np.ones(nb - 1), 1)
    hop = hop + hop.T
    out = np.zeros((2, 2))
    for kx in q * ((np.arange(nk) + 0.5) / nk - 0.5):
        kinetic = KIN / mx * (kx + n * q)**2
        ham = np.diag(np.r_[e[0] + kinetic, e[1] + kinetic])
        ham = ham + amp * np.kron(v, hop)
        en, c = np.linalg.eigh(ham)
        occ = expit((mu - en[:, None] - KIN / my * ky**2) / kt).sum(axis=1)
        occ *= (ky[1] - ky[0]) / (2 * np.pi)
        c = c.reshape(2, nb, 2 * nb)
        out += np.einsum('ins,jns,s->ij', c[:, 1:], c[:, :-1], occ)
    return 2 * g * out * q / nk / (2 * np.pi) / (amp * v)


layer = solve_layer(TEMP)
z, h, kt, mu = (layer[k] for k in ('z', 'h', 'kt', 'mu'))
(e_u, psi_u), (e_p, psi_p) = layer['levels']

# Subbands: force on the wall equals the force of the mean field
wall = sum(p @ (KIN / lad[0] * (lev[1][:, 0] / h)**2)
           for p, lad, lev in zip(layer['pops'], LADDERS, layer['levels']))
field_force = COUL / EPS_SI * N_INV * (N_DEPL + N_INV / 2)
assert abs(wall / field_force - 1) < 5e-3

# Polarization: closed integral against diagonalization of a perturbed layer
v_test = np.array([[1.0, 0.6], [0.6, 0.8]])
pol_error = 0.0
for e, group in ((e_u, LADDERS[0][1][0]), (e_p, LADDERS[1][1][0])):
    direct = supercell_response(e[:2], v_test, Q0, group, mu, kt)
    formula = np.array([[polarization(e[i], e[j], [group], Q0, 0.0, mu, kt)
                         for j in range(2)] for i in range(2)])
    pol_error = max(pol_error, np.max(np.abs(direct / formula - 1)))
assert pol_error < 2e-4

# Long-wave limit of the intersubband polarization
pi01 = polarization(e_u[0], e_u[1], LADDERS[0][1], 1e-3, 0.0, mu, kt)
pops_u = layer['pops'][0]
assert abs(pi01 * (e_u[1] - e_u[0]) / (pops_u[1] - pops_u[0]) - 1) < 1e-3

# Full matrix solution against the differential equation, without and with gate
main = screen(layer, Q0)
gated = screen(layer, Q0, gate=GATE_OXIDE)
grid_error = 0.0
for s, oxide in ((main, 30.0), (gated, GATE_OXIDE)):
    direct = poisson_grid(z, h, Q0, oxide, s['rho'], s['w'])
    grid_error = max(grid_error, np.max(np.abs(direct - s['v'])) / abs(s['v'][0]))
assert grid_error < 1e-3
eig = np.linalg.eigvalsh(main['a'])
assert eig[0] > 1 - 1e-9
assert np.linalg.eigvalsh(gated['a'])[0] > 1 - 1e-9

# Fang-Howard scalar law against the differential equation
z_mean = h * psi_u[0]**2 @ z
b = 3 / z_mean
x, ratio = Q0 / b, EPS_OX / EPS_SI
p_fh = (1 + x)**-3
f_fh = ((1 + ratio) * (8 + 9 * x + 3 * x * x) / (16 * (1 + x)**3)
        + (1 - ratio) / 2 * (1 + x)**-6)
rho_fh = (b**3 / 2 * z**2 * np.exp(-b * z))[None, :]
w00 = main['w'][0]
qs = COUL * w00 / (EPS_SI + EPS_OX)
bare = -COUL / ((EPS_SI + EPS_OX) * Q0)
v_fh = bare * p_fh / (1 + qs / Q0 * f_fh)
v_fh_grid = poisson_grid(z, h, Q0, 30.0, rho_fh, np.array([w00]))[0]
v_unit = bare * p_fh / (1 + qs / Q0)
v_square = bare * p_fh / (1 + qs / Q0 * p_fh**2)
assert abs(v_fh / v_fh_grid - 1) < 1e-3
assert min(abs(v_unit / v_fh_grid - 1), abs(v_square / v_fh_grid - 1)) > 1e-2

# Scalar limit: lift all excited levels at fixed wavefunctions
deviations = []
for lift in (100.0, 1000.0):
    raised = dict(layer)
    raised['levels'] = [(e_u[0] + lift * (e - e_u[0]), psi)
                        for e, psi in layer['levels']]
    s = screen(raised, Q0)
    deviations.append(abs(s['v'][0] / scalar(s) - 1))
assert deviations[1] < 1e-3
assert abs(deviations[0] / deviations[1] / 10 - 1) < 0.05

# Charge neutrality at long wavelength: unordered off-diagonal pairs integrate to 0
long_wave = screen(layer, 1e-3)
induced = -np.sum(long_wave['w'] * long_wave['v']
                  * (h * long_wave['rho'].sum(axis=1)))
assert abs(induced - 1) < 3e-3

# Numerical convergence
few = screen(layer, Q0, counts=(5, 4))
coarse = screen(solve_layer(TEMP, 0.1), Q0)
basis_change = few['v'][0] / main['v'][0] - 1
grid_change = coarse['v'][0] / main['v'][0] - 1
assert abs(basis_change) < 1e-2 and abs(grid_change) < 5e-3

# Only the lowest subband occupied, but virtual transitions still present
cold = solve_layer(10.0)
cold_fraction = cold['pops'][0][0] / N_INV
cold_s = screen(cold, Q0)
virtual = cold_s['v'][0] / scalar(cold_s) - 1
assert cold_fraction > 0.999 and abs(virtual) > 10 * deviations[1]

# Potential energy of a subband-0 electron directly below the charge
v_site = bare_site = 0.0
t_nodes, t_weights = np.polynomial.legendre.leggauss(30)
for t, wt in zip(0.5 * (t_nodes + 1), 0.5 * t_weights):
    q = t / (1 - t)
    s = screen(layer, q)
    measure = wt / (1 - t)**2 * q / (2 * np.pi)
    v_site += measure * s['v'][0]
    bare_site += measure * s['ext'][0]
exact_site = -COUL / (2 * np.pi * (EPS_SI + EPS_OX)) * h * np.sum(psi_u[0]**2 / z)
assert abs(bare_site / exact_site - 1) < 2e-3

# Sizes of neglected or separately treated effects
diagonal = screen(layer, Q0, angle=np.pi / 4)
hot = screen(solve_layer(400.0), Q0)
decay = np.sqrt(KIN / (M_OX * (BARRIER - e_u[0])))
shift = decay * M_OX / M_LONG
hubbard = scalar(main, 0.75 * w00) / scalar(main) - 1
dos_u = density_of_states(LADDERS[0][1])
mu_one = e_u[0] + kt * np.log(np.expm1(N_INV / (dos_u * kt)))

print(f"Inversion, depletion density: {N_INV*1e14:.2e}, {N_DEPL*1e14:.2e} cm^-2")
print(f"Permittivities Si, SiO2: {EPS_SI}, {EPS_OX}; masses: {M_LONG}, {M_TRANS} m0")
print(f"Temperature: {TEMP:.0f} K; kT = {kt*1e3:.2f} meV")
print(f"Grid step {STEP} nm, depth {DEPTH} nm; levels kept 8 unprimed, 6 primed")
print(f"Unprimed E1-E0, E2-E0: {(e_u[1]-e_u[0])*1e3:.1f}, {(e_u[2]-e_u[0])*1e3:.1f} meV")
print(f"Primed E0'-E0: {(e_p[0]-e_u[0])*1e3:.1f} meV; mu-E0: {(mu-e_u[0])*1e3:.1f} meV")
print(f"Occupied fractions, unprimed 0, 1: {pops_u[0]/N_INV:.3f}, {pops_u[1]/N_INV:.3f}")
print(f"Occupied fraction, all primed: {layer['pops'][1].sum()/N_INV:.3f}")
print(f"Mean depth of subband 0: {z_mean:.3f} nm; Fang-Howard b: {b:.3f} nm^-1")
print(f"Wall force / mean-field force: {wall/field_force:.5f}")
print("q (nm^-1) | V00 in eV nm^2: bare, scalar N0, scalar all N, full matrix")
for q in (0.1, 0.3, 0.5, 1.0):
    s = screen(layer, q)
    w_all = -polarization(e_u[0], e_u[0], LADDERS[0][1], q, 0.0, mu_one, kt)
    one, every = scalar(s), scalar(s, w_all)
    print(f"{q:.1f} | {s['ext'][0]:.4f}, {one:.4f}, {every:.4f}, {s['v'][0]:.4f}")
    print(f"   squared ratio to full: N0 {(one/s['v'][0])**2:.3f},"
          f" all N {(every/s['v'][0])**2:.3f}")
print(f"The following values are at q = {Q0} nm^-1 unless stated")
print(f"V01 bare, screened: {main['ext'][1]:.4f}, {main['v'][1]:.4f} eV nm^2")
print(f"-Pi00: {w00:.4f} eV^-1 nm^-2; qs: {qs:.4f} nm^-1")
f_num = main['f'][0, 0] * (EPS_SI + EPS_OX) * Q0 / COUL
print(f"Hartree form factors P, F: {main['ext'][0]/bare:.4f}, {f_num:.4f}")
print(f"Fang-Howard form factors P, F: {p_fh:.4f}, {f_fh:.4f}")
print(f"Fang-Howard V00 formula, grid: {v_fh:.5f}, {v_fh_grid:.5f} eV nm^2")
print(f"Wrong V00 with F=1, F=P^2: {v_unit:.5f}, {v_square:.5f} eV nm^2")
print(f"Symmetric matrix: size {len(eig)}, eigenvalues {eig[0]:.5f} to {eig[-1]:.3f}")
print(f"Largest relative error, polarization test: {pol_error:.1e}")
print(f"Largest error / |V00|, Poisson test: {grid_error:.1e}")
print(f"Scalar-limit deviation, gaps x100, x1000: {deviations[0]:.2e}, {deviations[1]:.2e}")
print(f"Induced electrons per charge at q=0.001 nm^-1: {induced:.5f}")
print(f"V00 change, 5+4 levels: {basis_change*100:.3f} %; step 0.1 nm: {grid_change*100:.3f} %")
print(f"10 K: subband 0 fraction {cold_fraction:.5f}; full/scalar-1: {virtual*100:.2f} %")
print(f"On-site energy, bare, screened: {bare_site*1e3:.1f}, {v_site*1e3:.1f} meV")
print(f"|Screened on-site energy|/kT: {abs(v_site)/kt:.2f}")
print(f"V00 change, {GATE_OXIDE:.0f} nm gate oxide: {(gated['v'][0]/main['v'][0]-1)*100:.2f} %")
print(f"V00 change, q turned by 45 degrees: {(diagonal['v'][0]/main['v'][0]-1)*100:.3f} %")
print(f"V00 change, 400 K: {(hot['v'][0]/main['v'][0]-1)*100:.2f} %")
print(f"Oxide barrier {BARRIER} eV, mass {M_OX} m0: wall shift {shift:.3f} nm")
print(f"Estimated bare V00 change by penetration: {np.expm1(Q0*shift)*100:.1f} %")
print(f"Scalar V00 change, exchange factor 1-1/4: {hubbard*100:.1f} %")
print(f"Oxide field: {COUL/EPS_OX*(N_INV+N_DEPL)*10:.2f} MV/cm")
print("verified")
```

Printed output:

```
Inversion, depletion density: 5.00e+12, 1.00e+12 cm^-2
Permittivities Si, SiO2: 11.7, 3.9; masses: 0.916, 0.19 m0
Temperature: 300 K; kT = 25.85 meV
Grid step 0.05 nm, depth 30.0 nm; levels kept 8 unprimed, 6 primed
Unprimed E1-E0, E2-E0: 70.5, 111.5 meV
Primed E0'-E0: 67.5 meV; mu-E0: 3.1 meV
Occupied fractions, unprimed 0, 1: 0.620, 0.058
Occupied fraction, all primed: 0.303
Mean depth of subband 0: 1.413 nm; Fang-Howard b: 2.123 nm^-1
Wall force / mean-field force: 0.99868
q (nm^-1) | V00 in eV nm^2: bare, scalar N0, scalar all N, full matrix
0.1 | -10.0932, -1.0662, -0.8227, -0.8186
   squared ratio to full: N0 1.696, all N 1.010
0.3 | -2.5797, -0.8264, -0.6656, -0.6848
   squared ratio to full: N0 1.456, all N 0.945
0.5 | -1.2053, -0.6210, -0.5191, -0.5465
   squared ratio to full: N0 1.291, all N 0.902
1.0 | -0.3419, -0.2893, -0.2649, -0.2772
   squared ratio to full: N0 1.089, all N 0.913
The following values are at q = 0.5 nm^-1 unless stated
V01 bare, screened: -0.2771, -0.2004 eV nm^2
-Pi00: 0.7142 eV^-1 nm^-2; qs: 0.8285 nm^-1
Hartree form factors P, F: 0.5196, 0.5678
Fang-Howard form factors P, F: 0.5302, 0.5482
Fang-Howard V00 formula, grid: -0.64456, -0.64451 eV nm^2
Wrong V00 with F=1, F=P^2: -0.46295, -0.83915 eV nm^2
Symmetric matrix: size 57, eigenvalues 1.00000 to 2.342
Largest relative error, polarization test: 3.3e-05
Largest error / |V00|, Poisson test: 2.9e-05
Scalar-limit deviation, gaps x100, x1000: 2.40e-04, 2.42e-05
Induced electrons per charge at q=0.001 nm^-1: 0.99941
V00 change, 5+4 levels: 0.098 %; step 0.1 nm: 0.022 %
10 K: subband 0 fraction 1.00000; full/scalar-1: -2.75 %
On-site energy, bare, screened: -173.9, -103.6 meV
|Screened on-site energy|/kT: 4.01
V00 change, 5 nm gate oxide: -0.25 %
V00 change, q turned by 45 degrees: 0.058 %
V00 change, 400 K: 14.47 %
Oxide barrier 3.1 eV, mass 0.5 m0: wall shift 0.088 nm
Estimated bare V00 change by penetration: 4.5 %
Scalar V00 change, exchange factor 1-1/4: 13.8 %
Oxide field: 2.78 MV/cm
verified
```
